# Diffusion-Limited Uptake of Circular and Elliptical Growth Windows

## Problem

A wafer is covered by a flat mask with one opening, the growth window. A dilute precursor diffuses through still gas to the window, where every arriving molecule is built into the film. The mask neither consumes nor releases precursor. Far from the window the precursor has number density $n$, and its diffusivity $D$ is uniform. The window is small compared with the gas layer and large compared with the molecular free path.

(a) Find the steady uptake $U$, in molecules per unit time, of an elliptical window with semi-axes $a\ge b$.

(b) A circular window of radius $R$ is replaced by an ellipse of aspect ratio 4:1 and equal area. Show that the total uptake rises by about 12 per cent.

(c) Find how the rise behaves for weak and for strong elongation, and compare it with the growth of the perimeter.

(d) Apply the result to TiO$_2$ grown from titanium tetraisopropoxide with $R=200$ µm, and judge how a finite surface reaction rate and a finite gas layer change it.

## Solution

### The boundary-value problem

Let the wafer be the plane $z=0$, with gas at $z>0$, and let $c$ be the precursor density. The deficit $w=n-c$ satisfies

$$
\nabla^2w=0,\qquad w=n\ \text{on the window},\qquad \frac{\partial w}{\partial z}=0\ \text{on the mask},
$$

and vanishes far away. The flux density into the window is $q=D\,\partial c/\partial z=-D\,\partial w/\partial z$, so the window acts as a source of deficit with strength $q$ per unit area.

The solution is unique. The difference $g$ of two solutions is zero on the window, has zero normal derivative on the mask and falls off as $1/r$. Hence $\int|\nabla g|^2dV=\oint g\,\nabla g\cdot d\mathbf S=0$. At the window edge $g$ varies at most as the square root of the distance $\rho$ from the edge. The product $g|\nabla g|$ then stays finite while the area of a small tube around the edge vanishes, so the edge adds nothing. Thus $g$ is constant, and it is zero. Any flux density that produces $w=n$ throughout the window is therefore the required one.

A point source of strength $Q$ on the wafer emits through hemispheres of area $2\pi r^2$. From $-D(dw/dr)\,2\pi r^2=Q$ follows $w=Q/(2\pi Dr)$. Its gradient is radial and has no normal component on the rest of the plane, as the mask requires. Superposition gives

$$
w(P)=\frac{1}{2\pi D}\int_{\text{window}}\frac{q(P')\,dA'}{|P-P'|}.
$$

### (a) Uptake of the ellipse

Try the flux density

$$
q=\frac{q_0}{\sqrt{1-s^2}},\qquad s^2=\frac{x^2}{a^2}+\frac{y^2}{b^2}.
$$

In the scaled coordinates $X=x/a$, $Y=y/b$ the window is the unit disc and $dA=ab\,dX\,dY$. Therefore

$$
U=ab\,q_0\int_0^1\frac{2\pi s\,ds}{\sqrt{1-s^2}}=2\pi ab\,q_0 .
$$

To find the deficit at a window point $P=(x,y)$, write the source point as

$$
x'=x+a\,t\cos\psi,\qquad y'=y+b\,t\sin\psi,\qquad 0\le\psi<\pi,
$$

with $t$ of either sign, so that each $\psi$ describes a whole chord through $P$. Then

$$
dA'=ab\,|t|\,dt\,d\psi,\qquad |P-P'|=|t|\,L(\psi),\qquad L^2=a^2\cos^2\psi+b^2\sin^2\psi .
$$

The factor $|t|$ cancels. With $p=X\cos\psi+Y\sin\psi$, the scaled radius of the source point obeys

$$
1-s'^2=1-X^2-Y^2-2pt-t^2=h^2-(t+p)^2,\qquad h^2=1-X^2-Y^2+p^2 .
$$

The chord ends where this vanishes, at $t=-p\pm h$. Putting $t+p=h\sin\chi$ gives

$$
\int_{-p-h}^{-p+h}\frac{dt}{\sqrt{h^2-(t+p)^2}}=\int_{-\pi/2}^{\pi/2}d\chi=\pi .
$$

This value depends neither on $P$ nor on $\psi$, so the deficit is uniform over the window:

$$
w=\frac{q_0ab}{2\pi D}\,\pi\int_0^\pi\frac{d\psi}{L(\psi)} .
$$

Since $L^2=a^2(1-m\sin^2\psi)$ with $m=1-b^2/a^2$, and the integrand is symmetric about $\pi/2$,

$$
\int_0^\pi\frac{d\psi}{L}=\frac{2K(m)}{a},\qquad K(m)=\int_0^{\pi/2}\frac{d\psi}{\sqrt{1-m\sin^2\psi}} .
$$

Thus $w=q_0bK/D$. Setting $w=n$ gives $q_0=nD/(bK)$, and

$$
\boxed{U=2\pi ab\,q_0=\frac{2\pi Dna}{K(m)}}
$$

For a circle $m=0$ and $K=\pi/2$, so $U_c=4DnR$. The uptake is proportional to a length, not to the area, because diffusion sets the supply.

The mean flux density is $U/(\pi ab)=2q_0$, so the centre receives half the mean in both shapes. The part of the uptake outside scaled radius $s$ is $\sqrt{1-s^2}$. At $s^2=3/4$ this is $1/2$: the outer quarter of the area collects half of the material. Stretching leaves this distribution unchanged when it is expressed in $s$ and relative to the mean.

### (b) The 4:1 ellipse

Equal area means $ab=R^2$. With $a=4b$ this gives $a=2R$, $b=R/2$ and $m=1-1/16=15/16$. Hence

$$
\frac{U_e}{U_c}=\frac{2\pi Dn(2R)}{K(15/16)}\,\frac{1}{4DnR}=\frac{\pi}{K(15/16)} .
$$

The argument here is the parameter $m$, the square of the modulus. Inserting the modulus $\sqrt{15/16}$ in its place would give a ratio of 1.004 and hide the effect.

The integral can be evaluated by hand. Define

$$
I(A,B)=\int_0^{\pi/2}\frac{d\psi}{\sqrt{A^2\cos^2\psi+B^2\sin^2\psi}}
=\int_0^\infty\frac{dt}{\sqrt{(t^2+A^2)(t^2+B^2)}},
$$

where the second form follows from $t=B\tan\psi$. Now substitute $v=\tfrac12(t-AB/t)$, which runs from $-\infty$ to $\infty$. Let $M=(A+B)/2$ and $G=\sqrt{AB}$. Then

$$
dv=\frac{t^2+AB}{2t^2}\,dt,\qquad v^2+G^2=\frac{(t^2+AB)^2}{4t^2},\qquad v^2+M^2=\frac{(t^2+A^2)(t^2+B^2)}{4t^2},
$$

and therefore

$$
\frac{dv}{\sqrt{(v^2+M^2)(v^2+G^2)}}=\frac{2\,dt}{\sqrt{(t^2+A^2)(t^2+B^2)}} .
$$

Integrated over the full ranges, the left side gives $2I(M,G)$, because it is even in $v$, and the right side gives $2I(A,B)$. So $I(A,B)=I(M,G)$: replacing the pair by its arithmetic and geometric means leaves the integral unchanged. For $A\ge B$ we have $G\ge B$, hence $M-G\le(A-B)/2$. Repetition brings both numbers to a common limit $\mu(A,B)$, and $I(A,B)=\pi/[2\mu(A,B)]$.

Because $K(m)=a\,I(a,b)$, the uptake takes the form

$$
U=4Dn\,\mu(a,b),\qquad \frac{U_e}{U_c}=\mu\!\left(2,\tfrac12\right).
$$

The successive pairs are

- $2$ and $0.5$
- $1.25$ and $1$
- $1.125$ and $1.118034$
- $1.121517$ and $1.121512$

The limit lies between the last two numbers. Correspondingly $K(15/16)=2.80121$ and

$$
\frac{U_e}{U_c}=1.1215 .
$$

The uptake rises by 12.15 per cent, that is, by about 12 per cent of the circle's value.

The sign of the change holds for any ellipse. The limit $\mu(a,b)$ is never below the geometric mean $\sqrt{ab}=R$, so among ellipses of given area the circle has the smallest uptake. Physically, the parts of a stretched window of the same area lie farther apart on average, and they deplete each other's gas less.

As a separate check, the integral equation for $w$ was solved numerically with the flux density expanded in polynomials, without assuming the square-root form. The circle gave $U/(DnR)=3.994$ against 4. A small deficit is expected, because polynomials cannot follow the divergence of the flux at the edge. The rises for aspect ratios 2, 4 and 10 were 3.01, 12.15 and 34.41 per cent, equal to the formula's values to the digits shown. This second agreement tests the geometric factor rather than the flux profile. If $w=n$ is imposed only on the flux-weighted average, any flux density that depends on $s$ alone, even a uniform one, gives the same ratio of uptakes.

### (c) Weak and strong elongation

Let $\alpha=a/b$ and $\eta=\tfrac12\ln\alpha$, so that $a=Re^{\eta}$ and $b=Re^{-\eta}$. One step of the means turns $(e^\eta,e^{-\eta})$ into $(\cosh\eta,1)$. For small $\eta$ the two means of this pair agree to order $\eta^2$, and

$$
\frac{U_e}{U_c}\simeq\frac{1+\cosh\eta}{2}\simeq1+\frac{\eta^2}{4}=1+\frac{(\ln\alpha)^2}{16}.
$$

The rise starts at second order, so slight ellipticity of a nominally round window hardly matters. For $\alpha=4$ this gives 12.0 per cent, still close to the full result.

For strong elongation put $\kappa=b/a\ll1$, so that $K=I(1,\kappa)$. The integrand $dt/\sqrt{(t^2+1)(t^2+\kappa^2)}$ keeps its form under $t\to\kappa/t$, which exchanges the ranges below and above $\sqrt\kappa$. Hence

$$
K=2\int_0^{\sqrt\kappa}\frac{dt}{\sqrt{(1+t^2)(t^2+\kappa^2)}}\simeq2\,\mathrm{arsinh}\frac{1}{\sqrt\kappa}\simeq\ln\frac{4a}{b},
$$

because $t^2\le\kappa\ll1$ in the first factor. With $a=R\sqrt\alpha$,

$$
\frac{U_e}{U_c}\simeq\frac{\pi\sqrt\alpha}{2\ln(4\alpha)} .
$$

The perimeter of a slender ellipse tends to $4a$, which is $(2/\pi)\sqrt\alpha$ times that of the circle. The uptake lags behind it by a logarithm. At 4:1 the perimeter has already grown by 36.5 per cent, three times the rise in uptake. Although the flux is concentrated at the edge, uptake is not proportional to edge length.

### (d) A TiO$_2$ window

Take a wafer at 800 K, a total pressure of 760 Torr and a precursor pressure of 0.010 Torr in nitrogen. A rough diffusivity is $D=0.30$ cm$^2$/s. The ideal-gas law gives $n=1.207\times10^{14}$ cm$^{-3}$. With $R=0.0200$ cm,

$$
U_c=4(0.30)(1.207\times10^{14})(0.0200)\ \text{s}^{-1}=2.90\times10^{12}\ \text{s}^{-1},
$$

and $U_e=1.1215\,U_c=3.25\times10^{12}$ s$^{-1}$. The ellipse has semi-axes of 400 and 100 µm. If each molecule yields one TiO$_2$ unit of volume 0.03135 nm$^3$ (rutile), the mean growth rate of the circle is

$$
\frac{(2.90\times10^{12}\ \text{s}^{-1})(0.03135\ \text{nm}^3)}{\pi(2.00\times10^5\ \text{nm})^2}=0.72\ \text{nm/s}=2.6\ \text{µm/h}.
$$

For the ellipse it is 0.81 nm/s, or 2.9 µm/h. Films from this precursor near 800 K are often anatase, whose unit volume of 0.0341 nm$^3$ would raise both rates by about 9 per cent. The diffusion time is $R^2/D=1.3$ ms. If the gas is uniform at the start and the layer is deep, the uptake then settles as $t^{-1/2}$, with a relative excess of about $2R/(\pi\sqrt{\pi Dt})$. This is 4 per cent after 0.1 s, when less than 0.1 nm has grown, so the steady state is justified for thicker films. The precursor fraction of $1.3\times10^{-5}$ makes the net gas drift caused by its consumption negligible.

**Finite reaction rate.** Let a fraction $\sigma$ of the molecules striking the window react. For a net flux $q$ towards the wall, the incident flux is $c\bar v/4+q/2$ to first order in the drift, where $\bar v=244$ m/s is the mean thermal speed. From $q=\sigma(c\bar v/4+q/2)$ follows

$$
q=kc,\qquad k=\frac{\bar v}{4}\,\frac{\sigma}{1-\sigma/2}.
$$

The length $D/k$ must be small compared with the window. Numerical solution of the integral equation with this wall condition gives:

| $\sigma$ | $D/k$ (µm) | Rise (%) | $U_c$ / ideal $U_c$ |
|---|---|---|---|
| 1 | 0.25 | 12.1 | 0.996 |
| 0.1 | 4.67 | 11.7 | 0.96 |
| 0.01 | 48.9 | 9.1 | 0.733 |

The entry 0.996 is uncertain in its last digit: a larger polynomial basis moves it from 0.9957 to 0.9965, while the other entries do not change. A simple estimate adds a surface resistance $1/(k\pi R^2)$, the same for both shapes, to the diffusion resistance $n/U$. For $\sigma=0.01$, in units of $1/(DR)$, the surface term is $(48.9/200)/\pi=0.078$. The totals are $0.250+0.078=0.328$ for the circle and $0.223+0.078=0.301$ for the ellipse. Their ratio gives a rise of 9 per cent, as in the table. When reaction is very slow, $c\simeq n$ over the whole window, $U\simeq kn\pi R^2$, and the shape no longer matters.

**Finite gas layer.** Suppose the density $n$ is maintained at height $H=10$ mm. Images of alternating sign at heights $\pm2jH$ enforce this. For $R\ll H$ they change the deficit at the window by

$$
\frac{U}{2\pi D}\,2\sum_{j=1}^{\infty}\frac{(-1)^j}{2jH}=-\frac{U\ln2}{2\pi DH}.
$$

Both shapes lose the same resistance $\ln2/(2\pi DH)$, which raises the relative difference slightly, to 12.27 per cent for gas of uniform temperature. Gas flow acts in a similar way by renewing the gas beyond the length $\sqrt{D/\gamma}$, where $\gamma$ is the shear rate at the wall. For a slow flow of mean speed $u=1$ cm/s between parallel plates a distance $H$ apart, the parabolic profile $6uz(H-z)/H^2$ gives $\gamma=6u/H=6$ s$^{-1}$, and this length is 2.2 mm. The flow removes a resistance of order $1/(2\pi D\sqrt{D/\gamma})$ from both shapes. For a numerical coefficient between zero and one, the rise lies between 12 and 13 per cent.

**Comparison with real growth.** The temperature and growth rate are plausible for oxide deposition, but the window is large for patterned epitaxy, the flow is slow, and the sticking probabilities are assumed. Smaller windows or lower pressure weaken diffusion control. With $\sigma=0.1$, the resistance estimate gives a rise of 7.3 per cent for $R=10$ µm at 760 Torr, against 7.5 per cent from the full integral equation. For $R=200$ µm at 10 Torr, where $D$ is 76 times larger, it gives 3.4 per cent, against 3.6 per cent from the full integral equation. This last value is only rough, because the transport free path $3D/\bar v$ is then about 28 µm, no longer very small compared with the short semi-axis of 100 µm. The inert mask is also a doubtful assumption, since this precursor also deposits on many oxide surfaces. A mask sticking probability of only $5\times10^{-6}$ makes $k_{\text{mask}}H/D=0.1$, which lowers the density above a broad mask by about 9 per cent. That loss is common to both shapes and cancels from their ratio to leading order. At $10^{-3}$ the value of $k_{\text{mask}}H/D$ is about 20, and the density above the mask falls to about 5 per cent of $n$. The length $D/k_{\text{mask}}$ is then about 0.5 mm, comparable with the window. Even so, a calculation with this mask loss, uniform $D$ and an ideally absorbing window gives a rise of about 13 per cent: the absolute uptakes fall strongly, but their ratio hardly changes. This stops holding once $D/k_{\text{mask}}$ is smaller than the window: at a mask sticking probability of $10^{-2}$ the rise drops to about 8 per cent.

Some further effects can be estimated for these inputs. The transport free path $3D/\bar v$ is about 0.4 µm, far below the window size. With an opposite plate at 400 K and a linear temperature profile, the gas cools by 8 K over one radius, which changes $D$ by 1.7 per cent. At equal precursor fraction the number density at the plate is twice that at the wafer, so $n$ here means the value at 800 K. If the hot wafer lies below the plate, the 10 mm layer has a Rayleigh number of roughly 1700 for nitrogen properties at the mean temperature of 600 K, close to the onset of convection. Still gas then calls for a thinner layer or a wafer that faces down. An equal ellipse 5 mm away would lower the local density by about 3 per cent if there were no supply plane. Decomposition in the gas is left out. So is thermal diffusion, which usually drives heavy molecules towards cooler gas and can lower the density at the wafer noticeably. A first-order gas loss of 7.5 s$^{-1}$ would give a decay length of ten window radii, which changes the ratio of the two uptakes only slightly. The absolute uptakes are far more sensitive. With the supply at $H=10$ mm and uniform $D$, the same loss at every height would reduce the density above the mask to $n/\cosh5$, about 1.3 per cent of $n$. If the loss slows in cooler gas away from the wafer, the reduction is weaker. Gas loss has little effect on the uptakes and growth rates above if its rate is well below $D/H^2=0.3$ s$^{-1}$ throughout the layer. At the faster loss considered here, $n$ must be taken just above the wafer. This precursor may decompose faster than 0.3 s$^{-1}$ in gas near 800 K, which would lower the growth rates for a given supply density. The numerical output lists the main inputs and results.

## Numbers as computed

```
Parameter m at aspect ratio 4: 0.9375
K(m): 2.80121
Uptake ratio ellipse/circle: 1.12151
Rise in uptake: 12.15 %
Aspect 2: rise formula 3.01 %, numerical 3.01 %
Aspect 4: rise formula 12.15 %, numerical 12.15 %
Aspect 10: rise formula 34.41 %, numerical 34.41 %
Numerical circle uptake/(D n R): 3.9941 (formula 4)
Mean iteration 0: 2.000000, 0.500000
Mean iteration 1: 1.250000, 1.000000
Mean iteration 2: 1.125000, 1.118034
Mean iteration 3: 1.121517, 1.121512
Perimeter ratio ellipse/circle: 1.3653
Ratio if modulus is mistaken for parameter: 1.0043
Wall deficit/n at three points: 1.000000, 1.000000, 1.000000
Circle radius: 200 um
Ellipse semi-axes: 400 um, 100 um
Wafer and top-plate temperature: 800 K, 400 K
Diffusivity: 0.30 cm2/s
Precursor pressure: 0.010 Torr
Total pressure: 760 Torr
Precursor fraction: 1.32e-05
Precursor density: 1.207e+14 cm^-3
Uptake, circle: 2.897e+12 molecules/s
Uptake, ellipse: 3.249e+12 molecules/s
Volume per TiO2 unit: 0.03135 nm^3
Mean growth rate, circle: 0.723 nm/s = 2.60 um/h
Mean growth rate, ellipse: 0.811 nm/s = 2.92 um/h
Diffusion time R^2/D: 1.33 ms
Precursor thermal speed: 244 m/s
Free-path scale 3D/speed: 0.37 um
Sticking 1: D/k 0.25 um, rise 12.1 %, circle uptake/ideal 0.996
Sticking 0.1: D/k 4.67 um, rise 11.7 %, circle uptake/ideal 0.955
Sticking 0.01: D/k 48.91 um, rise 9.1 %, circle uptake/ideal 0.733
Supply height: 10 mm; rise with it 12.27 %
Flow speed: 1.0 cm/s; wall shear rate 6.0 1/s
Shear length: 2.24 mm; rise, order estimate 13.0 %
Temperature drop over one R: 8.0 K; D change 1.7 %
Depletion by an ellipse 5 mm away, no upper plane: 2.9 %
Gas loss rate giving decay length 10 R: 7.5 1/s
Mask sticking for k_mask H/D = 0.1: 4.9e-06
```
